**Capillary instability of a solid cylinder under surface diffusion**

To first order in ε, a perturbation ε cos(nθ) cos(kz) of the radius R of an isotropic cylinder changes as exp(σt), with σ = (B/R⁴)(n² + q²)(1 − n² − q²), where q = kR and B is the surface-diffusion coefficient. The program computes the normal, curvature and surface Laplacian of the perturbed shape without linearising them, and asserts that the resulting rates agree with this formula for n = 0 to 3. From the same geometry it locates the threshold at 6.2832 R and the fastest wavelength at 8.8858 R, matching 2πR and 2√2πR. It also asserts the curvature ordering at neck and bulge, the area change at fixed volume, and the length 4.5 R at which spheres and cylinder have equal area. A nonlinear axisymmetric evolution gives an early growth rate of 0.2503 B/R⁴ and brings the neck to 0.3 R after 13.6 R⁴/B, against 17.0 R⁴/B from the linear law. For the 50 nm model wire, the output gives a fastest wavelength of 444 nm and an e-folding time of 6.4 s.

## Numerical check

```python
"""Capillary instability of an isotropic solid cylinder under surface diffusion.

Result under test: to first order in eps, the perturbation in
r = R + eps*cos(n*theta)*cos(k*z) changes as exp(sigma*t),
    sigma = (B/R^4) (n^2+q^2) (1-n^2-q^2),   q = k R,
so only n = 0 with wavelength > 2 pi R grows, fastest at 2 sqrt(2) pi R.
The motion is v_n = B * (surface Laplacian of kappa); kappa is the sum of the
principal curvatures (positive for a convex solid), v_n the outward normal
velocity, B = D_s*gamma*Omega^2*nu/(k_B*T) the surface-diffusion coefficient.
"""
import numpy as np
from scipy.constants import k as k_boltzmann
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

pi = np.pi


# ---------- full nonlinear geometry of a surface r(theta, z) ----------
def periodic_derivative(f, axis, period):
    n_pts = f.shape[axis]
    wave = 2 * pi * np.fft.fftfreq(n_pts, d=period / n_pts)
    shape = [1] * f.ndim
    shape[axis] = n_pts
    transformed = np.fft.fft(f, axis=axis) * 1j * wave.reshape(shape)
    return np.fft.ifft(transformed, axis=axis).real


def curvature_and_radial_velocity(amp, n, k, R, B, n_pts=21):
    """Curvature and dr/dt for r = R + amp*cos(n theta)*cos(k z)."""
    length = 2 * pi / k
    theta = (2 * pi * np.arange(n_pts) / n_pts)[:, None]
    z = (length * np.arange(n_pts) / n_pts)[None, :]
    shape_mode = np.cos(n * theta) * np.cos(k * z)
    r = R + amp * shape_mode

    def d_th(f):
        return periodic_derivative(f, f.ndim - 2, 2 * pi)

    def d_z(f):
        return periodic_derivative(f, f.ndim - 1, length)

    def dot(a, b):
        return np.sum(a * b, axis=0)

    c = np.cos(theta) + 0 * z
    s = np.sin(theta) + 0 * z
    r_th, r_z = d_th(r), d_z(r)
    t_th = np.array([r_th * c - r * s, r_th * s + r * c, 0 * r])
    t_z = np.array([r_z * c, r_z * s, 1 + 0 * r])
    normal = np.cross(t_th, t_z, axis=0)
    root_g = np.sqrt(dot(normal, normal))
    normal = normal / root_g
    E, F, G = dot(t_th, t_th), dot(t_th, t_z), dot(t_z, t_z)
    n_th, n_z = d_th(normal), d_z(normal)
    kappa = (G * dot(t_th, n_th) - F * (dot(t_th, n_z) + dot(t_z, n_th))
             + E * dot(t_z, n_z)) / root_g**2
    k_th, k_z = d_th(kappa), d_z(kappa)
    laplacian = (d_th((G * k_th - F * k_z) / root_g)
                 + d_z((E * k_z - F * k_th) / root_g)) / root_g
    return kappa, B * laplacian * root_g / r, shape_mode


def measured_rate(n, q, R=1.0, B=1.0):
    """Growth rate from the nonlinear velocity at two small amplitudes."""
    amp = 1e-3 * R
    _, plus, mode = curvature_and_radial_velocity(amp, n, q / R, R, B)
    _, minus, _ = curvature_and_radial_velocity(-amp, n, q / R, R, B)
    response = (plus - minus) / (2 * amp)
    rate = np.sum(response * mode) / np.sum(mode**2)
    # the response must have the same shape as the perturbation
    assert np.max(np.abs(response - rate * mode)) < 1e-3 * (1 + abs(rate)) * B / R**4
    return rate


def derived_rate(n, q, R=1.0, B=1.0):
    m = n**2 + q**2
    return B / R**4 * m * (1 - m)


rate_table = []
for n in (0, 1, 2, 3):
    for q in (0.4, 0.7, 1.3):
        for R, B in ((1.0, 1.0), (1.7, 0.6)):
            got, want = measured_rate(n, q, R, B), derived_rate(n, q, R, B)
            assert abs(got - want) < 1e-3 * abs(want), (n, q, got, want)
            if R == 1.0:
                rate_table.append((n, q, got, want))

# threshold and fastest mode located without using the derived rate
q_threshold = brentq(lambda q: measured_rate(0, q), 0.8, 1.2)
q_fastest = minimize_scalar(lambda q: -measured_rate(0, q),
                            bounds=(0.3, 0.95), method="bounded",
                            options={"xatol": 1e-6}).x
assert abs(2 * pi / q_threshold - 2 * pi) < 2e-3
assert abs(2 * pi / q_fastest - 2 * np.sqrt(2) * pi) < 5e-3
rate_max = measured_rate(0, q_fastest)
assert abs(rate_max - 0.25) < 1e-4
band_q = np.sqrt((1 + np.array([1, -1]) * np.sqrt(0.1)) / 2)
for q in band_q:
    assert abs(measured_rate(0, q) / rate_max - 0.9) < 1e-3

# ---------- which curvature wins at neck and bulge ----------
curvature_rows = []
for wavelength in (2 * np.sqrt(2) * pi, 5.0):
    k, amp = 2 * pi / wavelength, 0.05
    bulge = curvature_and_radial_velocity(amp, 0, k, 1.0, 1.0)[0][0, 0]
    neck = curvature_and_radial_velocity(-amp, 0, k, 1.0, 1.0)[0][0, 0]
    assert abs(neck - (1 / (1 - amp) - amp * k**2)) < 1e-5
    assert abs(bulge - (1 / (1 + amp) + amp * k**2)) < 1e-5
    assert (neck > bulge) == (wavelength > 2 * pi)
    curvature_rows.append((wavelength, neck, bulge))

# ---------- area change at fixed volume, by quadrature ----------
area_rows = []
for q in (0.7, 1.3):
    amp = 0.01
    phase = 2 * pi * np.arange(400) / 400
    r = np.sqrt(1 - amp**2 / 2) + amp * np.cos(phase)
    assert abs(np.mean(r**2) - 1) < 1e-12
    slope = -amp * q * np.sin(phase)
    change = np.mean(2 * pi * r * np.sqrt(1 + slope**2)) - 2 * pi
    formula = pi * amp**2 / 2 * (q**2 - 1)
    assert abs(change / formula - 1) < 2e-3
    area_rows.append((q, change, formula))


# ---------- spheres against cylinder ----------
def sphere_radius(length):
    return (0.75 * length) ** (1 / 3)


def area_ratio(length):
    return 4 * pi * sphere_radius(length)**2 / (2 * pi * length)


equal_area_length = brentq(lambda x: area_ratio(x) - 1, 2, 8)
assert abs(equal_area_length - 4.5) < 1e-9


# ---------- nonlinear axisymmetric evolution (R = 1, B = 1) ----------
def evolve(wavelength, amp, t_end, neck_stop, n_pts=96):
    dz = wavelength / n_pts
    cosine = np.cos(2 * pi * np.arange(n_pts) / n_pts)

    def velocity(t, r):
        right, left = np.roll(r, -1), np.roll(r, 1)
        stretch = 1 + ((right - left) / (2 * dz))**2
        kappa = 1 / (r * np.sqrt(stretch)) \
            - (right - 2 * r + left) / dz**2 / stretch**1.5
        flux = (r + right) / 2 * (np.roll(kappa, -1) - kappa) / dz \
            / np.sqrt(1 + ((right - r) / dz)**2)
        return (flux - np.roll(flux, 1)) / (dz * r)

    def neck_reached(t, r):
        return np.min(r) - neck_stop
    neck_reached.terminal = True
    start = np.sqrt(1 - amp**2 / 2) + amp * cosine
    run = solve_ivp(velocity, (0, t_end), start, method="BDF", rtol=1e-7,
                    atol=1e-9, events=neck_reached, dense_output=True)
    assert run.success
    volume_drift = abs(np.mean(run.y[:, -1]**2) / np.mean(start**2) - 1)
    assert volume_drift < 1e-4

    def area(r):
        return np.sum((r + np.roll(r, -1)) * pi
                      * np.sqrt(dz**2 + (np.roll(r, -1) - r)**2))
    assert area(run.y[:, -1]) < area(start)
    return run, cosine, volume_drift


fastest = 2 * np.sqrt(2) * pi
amp0, neck_stop = 0.01, 0.3
run, cosine, drift = evolve(fastest, amp0, 40.0, neck_stop)
early_rate = np.log(2 * np.mean(run.sol(4.0) * cosine) / amp0) / 4.0
assert abs(early_rate / 0.25 - 1) < 0.01
assert len(run.t_events[0]) == 1
time_nonlinear = run.t_events[0][0]
time_linear = np.log((1 - neck_stop) / amp0) / 0.25
assert abs(time_nonlinear / time_linear - 1) < 0.25

run_short, cosine_short, _ = evolve(5.0, 0.2, 4.0, neck_stop)
amp_short = 2 * np.mean(run_short.y[:, -1] * cosine_short)
assert len(run_short.t_events[0]) == 0 and abs(amp_short) < 0.02

# ---------- worked example: round model parameters, SI ----------
radius, gamma, omega = 50e-9, 1.5, 0.015e-27
nu, diffusivity, temperature = 16e18, 1e-11, 1000.0
thermal = k_boltzmann * temperature
B_si = diffusivity * gamma * omega**2 * nu / thermal
time_unit = radius**4 / B_si
sigma_max = 1 / (4 * time_unit)
small_ratio = gamma * omega / (radius * thermal)
assert small_ratio < 0.1
nm = 1e9

print("Growth rates in B/R^4: nonlinear geometry | formula")
for n, q, got, want in rate_table:
    print(f" n={n} q={q:.1f}: {got:.5f} | {want:.5f}")
print(f"Threshold wavelength / R, numerical: {2*pi/q_threshold:.4f}")
print(f"2 pi: {2*pi:.4f}")
print(f"Fastest wavelength / R, numerical: {2*pi/q_fastest:.4f}")
print(f"2 sqrt(2) pi: {fastest:.4f}")
print(f"Largest rate, numerical: {rate_max:.5f} B/R^4")
print("Curvature at amplitude 0.05 R, in 1/R")
for wavelength, neck, bulge in curvature_rows:
    print(f" wavelength {wavelength:.3f} R: neck {neck:.4f}, bulge {bulge:.4f}")
print("Area change per length at amplitude 0.01 R, in R")
for q, change, formula in area_rows:
    print(f" q={q:.1f}: quadrature {change:.4e}, formula {formula:.4e}")
print(f"Equal-area length, spheres and cylinder: {equal_area_length:.4f} R")
print(f"Sphere radius, one per fastest wavelength: {sphere_radius(fastest):.4f} R")
print(f"Sphere area / cylinder area: {area_ratio(fastest):.4f}")
print(f"Nonlinear run, early growth rate: {early_rate:.5f} B/R^4")
print(f"Nonlinear run, relative volume drift: {drift:.1e}")
print(f"Time to neck 0.3 R, linear law: {time_linear:.3f} R^4/B")
print(f"Time to neck 0.3 R, nonlinear: {time_nonlinear:.3f} R^4/B")
print(f"Wavelength 5 R, amplitude 0.2 R after 4 R^4/B: {amp_short:.5f} R")
print("Model wire")
print(f" R = {radius*nm:.1f} nm, initial amplitude = {amp0*radius*nm:.2f} nm")
print(f" gamma = {gamma:.2f} J/m^2, Omega = {omega*nm**3:.3f} nm^3")
print(f" nu = {nu/nm**2:.1f} nm^-2, D_s = {diffusivity:.1e} m^2/s")
print(f" T = {temperature:.0f} K, k_B T = {thermal:.4e} J")
print(f" gamma Omega/(R k_B T) = {small_ratio:.4f}")
print(f" B = {B_si:.4e} m^4/s")
print(f" R^4/B = {time_unit:.4f} s")
print(f" threshold wavelength = {2*pi*radius*nm:.1f} nm")
print(f" fastest wavelength = {fastest*radius*nm:.1f} nm")
band = 2 * pi / band_q * radius * nm
print(f" band above 90% of largest rate = {band[0]:.1f} to {band[1]:.1f} nm")
print(f" largest rate = {sigma_max:.4f} 1/s, e-fold time = {1/sigma_max:.3f} s")
print(f" sphere radius = {sphere_radius(fastest)*radius*nm:.1f} nm")
print(f" time to neck 0.3 R, linear law = {time_linear*time_unit:.2f} s")
print(f" time to neck 0.3 R, nonlinear = {time_nonlinear*time_unit:.2f} s")
print("OK")
```

It prints:

```
Growth rates in B/R^4: nonlinear geometry | formula
 n=0 q=0.4: 0.13440 | 0.13440
 n=0 q=0.7: 0.24990 | 0.24990
 n=0 q=1.3: -1.16610 | -1.16610
 n=1 q=0.4: -0.18560 | -0.18560
 n=1 q=0.7: -0.73010 | -0.73010
 n=1 q=1.3: -4.54610 | -4.54610
 n=2 q=0.4: -13.14564 | -13.14560
 n=2 q=0.7: -15.67014 | -15.67010
 n=2 q=1.3: -26.68614 | -26.68610
 n=3 q=0.4: -74.74562 | -74.74560
 n=3 q=0.7: -80.57011 | -80.57010
 n=3 q=1.3: -103.58606 | -103.58610
Threshold wavelength / R, numerical: 6.2832
2 pi: 6.2832
Fastest wavelength / R, numerical: 8.8858
2 sqrt(2) pi: 8.8858
Largest rate, numerical: 0.25000 B/R^4
Curvature at amplitude 0.05 R, in 1/R
 wavelength 8.886 R: neck 1.0276, bulge 0.9774
 wavelength 5.000 R: neck 0.9737, bulge 1.0313
Area change per length at amplitude 0.01 R, in R
 q=0.7: quadrature -8.0115e-05, formula -8.0111e-05
 q=1.3: quadrature 1.0837e-04, formula 1.0838e-04
Equal-area length, spheres and cylinder: 4.5000 R
Sphere radius, one per fastest wavelength: 1.8819 R
Sphere area / cylinder area: 0.7971
Nonlinear run, early growth rate: 0.25031 B/R^4
Nonlinear run, relative volume drift: 8.9e-07
Time to neck 0.3 R, linear law: 16.994 R^4/B
Time to neck 0.3 R, nonlinear: 13.571 R^4/B
Wavelength 5 R, amplitude 0.2 R after 4 R^4/B: 0.00556 R
Model wire
 R = 50.0 nm, initial amplitude = 0.50 nm
 gamma = 1.50 J/m^2, Omega = 0.015 nm^3
 nu = 16.0 nm^-2, D_s = 1.0e-11 m^2/s
 T = 1000 K, k_B T = 1.3806e-20 J
 gamma Omega/(R k_B T) = 0.0326
 B = 3.9112e-30 m^4/s
 R^4/B = 1.5980 s
 threshold wavelength = 314.2 nm
 fastest wavelength = 444.3 nm
 band above 90% of largest rate = 387.3 to 537.3 nm
 largest rate = 0.1564 1/s, e-fold time = 6.392 s
 sphere radius = 94.1 nm
 time to neck 0.3 R, linear law = 27.16 s
 time to neck 0.3 R, nonlinear = 21.69 s
OK
```
